# Interface polarization charge from the doubly averaged potential of a superlattice: a numerical check

```python
"""
Result under test: the polarization charge at the interface A -> B of a polar
superlattice is
    sigma = P_A - P_B = eps0 * (eps_B * E_B - eps_A * E_A),
where E_A, E_B are the fields (minus the slopes) of the doubly averaged
microscopic potential inside the layers, eps_A, eps_B the relative
permittivities and P_A, P_B the polarizations at zero macroscopic field.

Microscopic model: every bilayer of height d holds a plane of charge +Q and one
of charge -Q (Gaussian profiles), a distance s apart and tied by a spring.
The separations follow from the Coulomb forces of the full charge density.
Internal units: nm, V, elementary charges e. Layer A is GaN-like, B AlN-like.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import root

EPS0 = const.epsilon_0 / const.e * 1e-9      # e / (V nm)
TO_UC = const.e * 1e20                       # e/nm^2 -> uC/cm^2
Q = 30.0                                     # plane charge, e/nm^2
PLANE_WIDTH = 0.006                          # Gaussian width, nm
HARMONICS = 1200
GRID = 8192

# d: bilayer height, s0: zero-field plane separation, eps: design permittivity
GAN = dict(d=0.26, s0=0.0640, eps=10.0)
ALN = dict(d=0.25, s0=0.0565, eps=9.0)
DIPOLE_SHIFT = 0.001                         # altered interface bilayer, nm


def wavenumbers(length):
    return 2 * np.pi * np.arange(1, HARMONICS + 1) / length


def relax(cells, mean_field=0.0, extra=0.0, gamma=0.0):
    """Balance springs against Coulomb forces; return separations, rho_k, length.
    extra: change of spring rest length per cell; gamma: anharmonicity (1/nm)."""
    d, s0, eps = (np.array([c[key] for c in cells]) for key in ("d", "s0", "eps"))
    n = len(cells)
    length = d.sum()
    centre = np.cumsum(d) - d / 2
    beta = 1 - 1 / eps
    stiffness = Q**2 / (EPS0 * d * beta)
    rest = s0 * (1 - beta) + beta * d / 2 + extra
    k = wavenumbers(length)
    smear = np.exp(-0.5 * (k * PLANE_WIDTH)**2)
    charge = np.concatenate([np.full(n, Q), np.full(n, -Q)])

    def density_and_phase(s):
        z = np.concatenate([centre + s / 2, centre - s / 2])
        phase = np.exp(1j * np.outer(z, k))
        return smear * (charge @ phase.conj()) / length, phase

    def imbalance(s):
        rho, phase = density_and_phase(s)
        field = mean_field + 2 * np.real(phase @ (smear * rho / (1j * k * EPS0)))
        pull = 0.5 * Q * (field[:n] + field[n:])
        return s - rest + gamma * (s - s0)**2 - pull / stiffness

    s = root(imbalance, s0, tol=1e-13).x
    assert np.max(np.abs(imbalance(s))) < 1e-10
    return s, density_and_phase(s)[0], length


def bulk_polarization(material, field=0.0, gamma=0.0):
    """Dipole per volume of one periodic bulk cell in a macroscopic field."""
    s, _, length = relax([material], mean_field=field, gamma=gamma)
    return Q * s[0] / length


def bulk_permittivity(material, step=0.05):
    change = bulk_polarization(material, step) - bulk_polarization(material, -step)
    return 1 + change / (2 * step * EPS0)


def on_grid(coefficients):
    full = np.zeros(GRID // 2 + 1, dtype=complex)
    full[1:HARMONICS + 1] = coefficients
    return np.fft.irfft(full * GRID, GRID)


def averaged(coefficients, length, widths):
    k = wavenumbers(length)
    out = coefficients.copy()
    for width in widths:
        out = out * np.sinc(k * width / (2 * np.pi))
    return on_grid(out)


def superlattice(mat_a, mat_b, count, shift=DIPOLE_SHIFT, gamma=0.0):
    extra = np.zeros(2 * count)
    extra[count - 1] = shift                 # last A bilayer before B
    _, rho, length = relax([mat_a] * count + [mat_b] * count, extra=extra, gamma=gamma)
    return rho, length, count * mat_a["d"]


def layer_fields(rho, length, length_a, widths):
    """Fit straight lines in both interiors; return fields, rms ripples, V."""
    potential = averaged(rho / (EPS0 * wavenumbers(length)**2), length, widths)
    z = np.arange(GRID) * length / GRID
    margin = (GAN["d"] + ALN["d"]) / 2 + GAN["d"]
    fields, ripples = [], []
    for start, stop in ((0.0, length_a), (length_a, length)):
        inside = (z > start + margin) & (z < stop - margin)
        line = np.polyfit(z[inside], potential[inside], 1)
        fields.append(-line[0])
        misfit = potential[inside] - np.polyval(line, z[inside])
        ripples.append(np.sqrt(np.mean(misfit**2)))
    return fields, ripples, potential


def weighted_charge(fields, eps_a, eps_b):
    return EPS0 * (eps_b * fields[1] - eps_a * fields[0])


a, b = GAN["d"], ALN["d"]
COUNT = 8

# Bulk reference data from single-cell runs
p_a, p_b = bulk_polarization(GAN), bulk_polarization(ALN)
eps_a, eps_b = bulk_permittivity(GAN), bulk_permittivity(ALN)
reference = p_a - p_b
assert abs(eps_a - GAN["eps"]) < 1e-2 and abs(eps_b - ALN["eps"]) < 1e-2

# Superlattice with inequivalent interfaces
rho, length, length_a = superlattice(GAN, ALN, COUNT)
length_b = length - length_a
fields, ripples, smooth = layer_fields(rho, length, length_a, (a, b))
sigma = weighted_charge(fields, eps_a, eps_b)
assert abs(sigma - reference) < 5e-4 * abs(reference)

# Fourier filter against direct real-space averaging with a trapezoidal kernel
k = wavenumbers(length)
index = int(round(2.0 / length * GRID))
offset = np.linspace(-(a + b) / 2, (a + b) / 2, 2001)
kernel = np.minimum(((a + b) / 2 - np.abs(offset)) / (a * b), 1 / max(a, b))
points = index * length / GRID - offset
raw = 2 * np.real(np.exp(1j * np.outer(points, k)) @ (rho / (EPS0 * k**2)))
direct = np.sum(kernel * raw) * (offset[1] - offset[0])
assert abs(direct - smooth[index]) < 1e-4

# Two filters remove the ripple, one does not
single_fields, single_ripples, _ = layer_fields(rho, length, length_a, (a,))
sigma_single = weighted_charge(single_fields, eps_a, eps_b)
assert max(ripples) < 1e-5 and single_ripples[1] > 0.05
off_fields, off_ripples, _ = layer_fields(rho, length, length_a, (1.02 * a, 1.02 * b))
sigma_off = weighted_charge(off_fields, eps_a, eps_b)

# Net charge: slopes against the integrated averaged charge density
net = EPS0 * (fields[1] - fields[0])
z = np.arange(GRID) * length / GRID
across = (z > length_a / 2) & (z < length_a + length_b / 2)
net_integrated = np.sum(averaged(rho, length, (a, b))[across]) * length / GRID
assert abs(net - net_integrated) < 1e-4

# Interface dipole: closure of the potential and failure of the one-slope recipe
closure = length_a * fields[0] + length_b * fields[1]
dipole_step = Q * DIPOLE_SHIFT / EPS0
assert abs(closure - dipole_step) < 1e-3
one_slope = -EPS0 * fields[0] * (eps_a + eps_b * length_a / length_b)
assert abs(one_slope - reference) > 0.05 * reference
plain = superlattice(GAN, ALN, COUNT, shift=0.0)
plain_fields = layer_fields(*plain, (a, b))[0]
sigma_plain = weighted_charge(plain_fields, eps_a, eps_b)
assert abs(sigma_plain - reference) < 5e-4 * reference

# Thickness convergence
thick = superlattice(GAN, ALN, 12)
sigma_thick = weighted_charge(layer_fields(*thick, (a, b))[0], eps_a, eps_b)
assert abs(sigma_thick - sigma) < 5e-4 * reference

# Weaker response at unchanged zero-field structure (clamped ions)
gan_clamped, aln_clamped = dict(GAN, eps=5.0), dict(ALN, eps=4.5)
clamped = superlattice(gan_clamped, aln_clamped, COUNT)
clamped_fields = layer_fields(*clamped, (a, b))[0]
sigma_clamped = weighted_charge(clamped_fields, bulk_permittivity(gan_clamped),
                                bulk_permittivity(aln_clamped))
sigma_mismatch = weighted_charge(clamped_fields, eps_a, eps_b)
assert abs(sigma_clamped - reference) < 5e-4 * reference
assert abs(sigma_mismatch - reference) > 0.3 * reference

# Anharmonic springs: linear recipe errs, the full bulk response repairs it
GAMMA = -2.0
bent = superlattice(GAN, ALN, COUNT, gamma=GAMMA)
bent_fields = layer_fields(*bent, (a, b))[0]
sigma_linear = weighted_charge(bent_fields, eps_a, eps_b)
induced = [EPS0 * f + bulk_polarization(m, f, GAMMA) - bulk_polarization(m, 0.0, GAMMA)
           for m, f in zip((GAN, ALN), bent_fields)]
sigma_full = induced[1] - induced[0]
reference_bent = (bulk_polarization(GAN, 0.0, GAMMA)
                  - bulk_polarization(ALN, 0.0, GAMMA))
assert abs(sigma_full - reference_bent) < 5e-4 * reference
assert abs(sigma_linear - reference_bent) > 5 * abs(sigma_full - reference_bent)

# Sizes of neglected effects, from rough typical nitride values
gap = 3.4                                    # GaN gap, eV
swing = smooth.max() - smooth.min()
assert swing < gap
gap_left = gap - swing
closing_thickness = gap / abs(plain_fields[0])
temperature = 450.0
thermal = const.k * temperature
carriers = (0.5 * const.m_e * thermal / (np.pi * const.hbar**2) * 1e-4
            * np.exp(-gap_left * const.e / (2 * thermal)))
e33 = np.array([0.7, 1.5])                   # C/m^2, GaN and AlN
c33 = np.array([400e9, 390e9])               # Pa
eps_piezo = e33**2 / (c33 * const.epsilon_0)
sigma_piezo = weighted_charge(fields, *eps_piezo)
pyro = 7e-6 * (temperature - 300.0) * 100    # uC/cm^2, one layer alone

print(f"plane charge Q: {Q:.1f} e/nm^2; plane width: {PLANE_WIDTH} nm")
print(f"bilayer heights A, B: {a:.3f}, {b:.3f} nm")
print(f"zero-field separations A, B: {GAN['s0']:.4f}, {ALN['s0']:.4f} nm")
print(f"bilayers per layer: {COUNT}; l_A, l_B: {length_a:.3f}, {length_b:.3f} nm")
print(f"rest-length change, one interface bilayer: {DIPOLE_SHIFT} nm")
print(f"bulk P_A, P_B: {p_a*TO_UC:.3f}, {p_b*TO_UC:.3f} uC/cm^2")
print(f"bulk eps_A, eps_B: {eps_a:.4f}, {eps_b:.4f}")
print(f"P_A - P_B from bulk runs: {reference*TO_UC:.4f} uC/cm^2")
print(f"field E_A: {fields[0]*10:.4f} MV/cm")
print(f"field E_B: {fields[1]*10:.4f} MV/cm")
print(f"sigma from weighted slopes: {sigma*TO_UC:.4f} uC/cm^2")
print(f"sigma as number density: {sigma*1e14:.4e} e/cm^2")
print(f"net charge from slopes: {net*TO_UC:.4f} uC/cm^2")
print(f"net charge from averaged density: {net_integrated*TO_UC:.4f} uC/cm^2")
print(f"double average at z = {index*length/GRID:.4f} nm, filter: {smooth[index]:.5f} V")
print(f"same, real-space kernel: {direct:.5f} V")
print(f"peak-to-peak raw potential near there: {np.ptp(raw):.2f} V")
print(f"rms ripple in B, one filter (width a): {single_ripples[1]:.4f} V")
print(f"rms ripple in B, two filters: {ripples[1]:.1e} V")
print(f"sigma with one filter: {sigma_single*TO_UC:.4f} uC/cm^2")
print(f"filter widths 2% too long: ripple in B {off_ripples[1]:.4f} V")
print(f"filter widths 2% too long: sigma {sigma_off*TO_UC:.4f} uC/cm^2")
print(f"l_A E_A + l_B E_B: {closure:.4f} V")
print(f"interface dipole step: {dipole_step:.4f} V")
print(f"one-slope recipe: {one_slope*TO_UC:.4f} uC/cm^2")
print(f"no interface dipole: E_A, E_B {plain_fields[0]*10:.4f}, "
      f"{plain_fields[1]*10:.4f} MV/cm")
print(f"no interface dipole: sigma {sigma_plain*TO_UC:.4f} uC/cm^2")
print(f"shift of sigma, 8 -> 12 bilayers: {(sigma_thick-sigma)*TO_UC:.1e} uC/cm^2")
print(f"clamped eps_A, eps_B: {gan_clamped['eps']}, {aln_clamped['eps']}")
print(f"clamped: E_A, E_B {clamped_fields[0]*10:.3f}, {clamped_fields[1]*10:.3f} MV/cm")
print(f"clamped, matching eps: sigma {sigma_clamped*TO_UC:.4f} uC/cm^2")
print(f"clamped, static eps (wrong): {sigma_mismatch*TO_UC:.4f} uC/cm^2")
print(f"anharmonicity gamma: {GAMMA} 1/nm")
print(f"anharmonic: bulk P_A - P_B {reference_bent*TO_UC:.4f} uC/cm^2")
print(f"anharmonic, linear recipe: {sigma_linear*TO_UC:.4f} uC/cm^2")
print(f"anharmonic, full bulk response: {sigma_full*TO_UC:.4f} uC/cm^2")
print(f"error of sigma per unit error of eps_A: {abs(EPS0*fields[0])*TO_UC:.4f} uC/cm^2")
print(f"error of sigma per unit error of eps_B: {abs(EPS0*fields[1])*TO_UC:.4f} uC/cm^2")
print(f"rough e33 A, B: {e33[0]}, {e33[1]} C/m^2")
print(f"rough C33 A, B: {c33[0]/1e9:.0f}, {c33[1]/1e9:.0f} GPa")
print(f"piezo part of eps, A, B: {eps_piezo[0]:.3f}, {eps_piezo[1]:.3f}")
print(f"piezo part of sigma if strain is free: {sigma_piezo*TO_UC:.3f} uC/cm^2")
print(f"pyroelectric change of one layer, 300 -> 450 K: {pyro:.3f} uC/cm^2")
print(f"swing of averaged potential: {swing:.3f} V; rough GaN gap: {gap} eV")
print(f"gap left over: {gap_left:.3f} eV")
print(f"thermal carriers at {temperature:.0f} K: {carriers:.1e} 1/cm^2")
print(f"GaN thickness that closes the gap: {closing_thickness:.2f} nm")
print("OK")
```

Running it gives:

```
plane charge Q: 30.0 e/nm^2; plane width: 0.006 nm
bilayer heights A, B: 0.260, 0.250 nm
zero-field separations A, B: 0.0640, 0.0565 nm
bilayers per layer: 8; l_A, l_B: 2.080, 2.000 nm
rest-length change, one interface bilayer: 0.001 nm
bulk P_A, P_B: 118.315, 108.628 uC/cm^2
bulk eps_A, eps_B: 10.0000, 9.0000
P_A - P_B from bulk runs: 9.6870 uC/cm^2
field E_A: -4.3893 MV/cm
field E_B: 7.2792 MV/cm
sigma from weighted slopes: 9.6870 uC/cm^2
sigma as number density: 6.0462e+13 e/cm^2
net charge from slopes: 1.0332 uC/cm^2
net charge from averaged density: 1.0332 uC/cm^2
double average at z = 2.0002 nm, filter: 0.71567 V
same, real-space kernel: 0.71567 V
peak-to-peak raw potential near there: 24.09 V
rms ripple in B, one filter (width a): 0.2636 V
rms ripple in B, two filters: 8.4e-14 V
sigma with one filter: 11.2789 uC/cm^2
filter widths 2% too long: ripple in B 0.0078 V
filter widths 2% too long: sigma 9.6394 uC/cm^2
l_A E_A + l_B E_B: 0.5429 V
interface dipole step: 0.5429 V
one-slope recipe: 7.5241 uC/cm^2
no interface dipole: E_A, E_B -5.6511, 5.8772 MV/cm
no interface dipole: sigma 9.6870 uC/cm^2
shift of sigma, 8 -> 12 bilayers: 6.5e-09 uC/cm^2
clamped eps_A, eps_B: 5.0, 4.5
clamped: E_A, E_B -10.040, 13.156 MV/cm
clamped, matching eps: sigma 9.6870 uC/cm^2
clamped, static eps (wrong): 19.3740 uC/cm^2
anharmonicity gamma: -2.0 1/nm
anharmonic: bulk P_A - P_B 9.6870 uC/cm^2
anharmonic, linear recipe: 9.5374 uC/cm^2
anharmonic, full bulk response: 9.6870 uC/cm^2
error of sigma per unit error of eps_A: 0.3886 uC/cm^2
error of sigma per unit error of eps_B: 0.6445 uC/cm^2
rough e33 A, B: 0.7, 1.5 C/m^2
rough C33 A, B: 400, 390 GPa
piezo part of eps, A, B: 0.138, 0.652
piezo part of sigma if strain is free: 0.474 uC/cm^2
pyroelectric change of one layer, 300 -> 450 K: 0.105 uC/cm^2
swing of averaged potential: 1.624 V; rough GaN gap: 3.4 eV
gap left over: 1.776 eV
thermal carriers at 450 K: 9.2e+02 1/cm^2
GaN thickness that closes the gap: 6.02 nm
OK
```
